\section*{Eigenvalue calibration of a Mueller polarimeter from four straight-through recordings}

\section{What the readings can reveal}

A Mueller polarimeter sends four polarisation states through a sample and reads each of them with four analyser settings. Let the columns of $W$ be the generated Stokes vectors, the rows of $A$ the analyser vectors, and $M$ the Mueller matrix of the sample. With a linear detector free of offset, the sixteen readings form
\begin{equation}
B=A\,M\,W .
\end{equation}
Take any invertible $4\times4$ matrix $X$ and replace
\begin{equation}
A\to AX^{-1},\qquad W\to XW,\qquad M\to XMX^{-1}.
\end{equation}
The factors $X^{-1}X$ cancel and no reading changes. While $A$ and $W$ are unknown, the readings therefore cannot reveal more than what survives a similarity transformation common to all samples, such as the eigenvalues of each $M$ and the traces of products of different $M$'s. To obtain even these when the samples are not known in advance, one recording is made without a sample, where $M=1$ is known. Otherwise $A\to AX^{-1}$ and $M\to XM$ would also leave every reading unchanged, and the eigenvalues would be lost. The calibration described here starts from these invariants and assumes no model of the instrument. Reference samples of known form then remove the freedom in $X$.

Let $B_0=AW$ be the recording without a sample. With $A$ and $W$ invertible and unchanged between recordings,
\begin{equation}
C=B_0^{-1}B=W^{-1}A^{-1}AMW=W^{-1}MW .
\end{equation}
The analyser has dropped out, and $C$ has the eigenvalues of $M$. The other product, $BB_0^{-1}=B_0CB_0^{-1}$, is similar to $C$ and adds no new eigenvalues.

\section{A two-state instrument by hand}

Suppose that an instrument generates and analyses only $S_0$ and $S_1$, so that all matrices are $2\times2$. The references are an ideal polariser at $0^\circ$ and one at $45^\circ$. The second passes half of $S_0$ and ignores $S_1$; the $S_2$ it creates is not seen. Their blocks are
\begin{equation}
M_1=\tfrac12\begin{pmatrix}1&1\\1&1\end{pmatrix},\qquad
M_2=\tfrac12\begin{pmatrix}1&0\\0&0\end{pmatrix}.
\end{equation}
Let the readings be
\begin{equation}
B_0=\begin{pmatrix}2&1\\0&1\end{pmatrix},\quad
B_1=\begin{pmatrix}2&1\\0&0\end{pmatrix},\quad
B_2=\tfrac12\begin{pmatrix}1&1\\1&1\end{pmatrix}.
\end{equation}
With $B_0^{-1}=\frac12\begin{pmatrix}1&-1\\0&2\end{pmatrix}$,
\begin{equation}
C_1=\begin{pmatrix}1&\frac12\\0&0\end{pmatrix},\qquad
C_2=\tfrac12\begin{pmatrix}0&0\\1&1\end{pmatrix}.
\end{equation}
Their eigenvalues, $(1,0)$ and $(\frac12,0)$, are those of $M_1$ and $M_2$.

Multiplying $C_i=W^{-1}M_iW$ by $W$ gives $M_iW=WC_i$, which is linear in $W$. Write $W=\begin{pmatrix}a&b\\c&d\end{pmatrix}$. The first reference requires
\begin{equation}
\tfrac12\begin{pmatrix}a+c&b+d\\a+c&b+d\end{pmatrix}
=\begin{pmatrix}a&a/2\\c&c/2\end{pmatrix},
\end{equation}
so $c=a$ and $b+d=a$. Two numbers remain free, and one reference is not enough. The second requires
\begin{equation}
\tfrac12\begin{pmatrix}a&b\\0&0\end{pmatrix}
=\tfrac12\begin{pmatrix}b&b\\d&d\end{pmatrix},
\end{equation}
so $b=a$ and $d=0$. Hence, with $a=1$,
\begin{equation}
W=\begin{pmatrix}1&1\\1&0\end{pmatrix},\qquad
A=B_0W^{-1}=\begin{pmatrix}2&1\\0&1\end{pmatrix}\begin{pmatrix}0&1\\1&-1\end{pmatrix}
=\begin{pmatrix}1&1\\1&-1\end{pmatrix}.
\end{equation}
The generator makes $x$-polarised and unpolarised light, and the analyser passes $x$ and then $y$. The scale $a$ is free, but it multiplies $W$ and divides $A$, so it cancels in $M=A^{-1}BW^{-1}$.

\section{The references of the full instrument}

Use the time factor $e^{-i\omega t}$ and
\begin{equation}
S_2-iS_3=2E_xE_y^*,\qquad |E_{x,y}|^2=\tfrac12(S_0\pm S_1).
\end{equation}
A dichroic linear retarder multiplies $E_x$ by $t_x$ and $E_y$ by $t_y$. Define $\tan\Psi\,e^{i\Delta}=t_x/t_y$ and $\tau=\frac12(|t_x|^2+|t_y|^2)$. Then $|t_x|^2=\tau(1-\cos2\Psi)$, $|t_y|^2=\tau(1+\cos2\Psi)$ and $t_xt_y^*=\tau\sin2\Psi\,e^{i\Delta}$. The first two relations give the action on $(S_0,S_1)$. The third multiplies $S_2-iS_3$, and its real and imaginary parts give the rest:
\begin{equation}
M=\tau\begin{pmatrix}1&-\cos2\Psi&0&0\\-\cos2\Psi&1&0&0\\
0&0&\sin2\Psi\cos\Delta&\sin2\Psi\sin\Delta\\
0&0&-\sin2\Psi\sin\Delta&\sin2\Psi\cos\Delta\end{pmatrix}.
\end{equation}
If the retardance is less than half a wave, $0<\Delta<180^\circ$ means that the $x$ axis is the slow one. At azimuth $\theta$ the matrix is $R(\theta)MR(-\theta)$, where $R(\theta)$ turns $(S_1,S_2)$ by $2\theta$.

The vectors $(1,\pm1,0,0)$ and $(0,0,1,\pm i)$ are eigenvectors, with eigenvalues
\begin{equation}
\lambda_\pm=\tau(1\mp\cos2\Psi),\qquad
\mu_\pm=\tau\sin2\Psi\,e^{\pm i\Delta}.
\end{equation}
So, before $W$ is known,
\begin{equation}
\tau=\frac{\lambda_++\lambda_-}2,\quad
|\cos2\Psi|=\frac{|\lambda_+-\lambda_-|}{\lambda_++\lambda_-},\quad
|\Delta|=|\arg\mu_\pm| .
\end{equation}
The identity $\lambda_+\lambda_-=|\mu_\pm|^2$ is a necessary check on the reference, but not a sufficient one. Any element with Jones eigenvalues $j_1$ and $j_2$ has the Mueller eigenvalues $|j_1|^2$, $|j_2|^2$, $j_1j_2^*$ and $j_1^*j_2$, so the identity also holds when optical rotation is present. Noise can turn a nearly equal real pair into a complex one; its real parts are then used.

A real polariser is a dichroic element with $|t_x|\gg|t_y|$. Its largest eigenvalue is $|t_x|^2$, and the corresponding eigenvector at azimuth $\theta$ is $p=(1,\cos2\theta,\sin2\theta,0)^T$, whatever the leakage or retardance. Because $p$ is both right and left eigenvector and $p^Tp=2$, the projector onto it is $\Pi=\frac12pp^T$. From the data one forms
\begin{equation}
\Pi_C=\frac{r\,l^T}{l^Tr}=W^{-1}\Pi W,
\end{equation}
where $r$ and $l$ are the dominant right and left eigenvectors of $C$. The equality holds because $r\propto W^{-1}p$ and $l\propto W^Tp$. A gain change between recordings rescales the eigenvalue and leaves $\Pi_C$ alone; for the retarder it goes into $\tau$.

\section{The algorithm}

\begin{enumerate}
\item Record $B_0$, two polarisers about $90^\circ$ apart, and a retarder near $30^\circ$. The first polariser defines azimuth zero.
\item Form $C_i=B_0^{-1}B_i$. Replace the polariser matrices by their projectors and read $\tau$, $|\cos2\Psi|$, $|\Delta|$ from the retarder eigenvalues.
\item For trial azimuths, build the model matrices $M_i$. With $w$ the elements of $W$ taken row by row, $M_iW-WC_i=0$ becomes
\begin{equation}
H_iw=0,\qquad H_i=M_i\otimes 1-1\otimes C_i^T .
\end{equation}
Stack the three $H_i$ into a $48\times16$ matrix $H$. Its right singular vector with the smallest singular value minimises $|Hw|$ at $|w|=1$.
\item Starting from the rough values, vary the two unknown azimuths to minimise this residual, for both signs of $\cos2\Psi$. Discard any fit whose azimuths lie outside the range allowed by the rough values, and keep the better of the rest. Choose the sign of $w$ so that intensities are positive.
\item Set $A=B_0W^{-1}$. An unknown sample then has $M=A^{-1}BW^{-1}$.
\end{enumerate}

For either trial sign of $\cos2\Psi$, the azimuths also follow without a search; the residual $|Hw|$ then decides between the signs. Let $\alpha$ be the retarder azimuth minus that of a polariser, and let $c=\cos2\alpha$. In the retarder frame $p=(1,c,-\sin2\alpha,0)^T$. Since traces are invariant,
\begin{align}
q&=\frac{2}{\tau}\operatorname{tr}(\Pi_CC)=\frac{p^TMp}{\tau}\nonumber\\
&=1-2c\cos2\Psi+c^2+(1-c^2)\,g,\qquad g=\sin2\Psi\cos\Delta .
\end{align}
Collecting powers of $c$ gives
\begin{equation}
(1-g)c^2-2c\cos2\Psi+1+g-q=0 .
\label{quad}
\end{equation}
The rough azimuth selects the root and the sign of $\alpha$.

\section{When the solution is unique}

\subsection{Correct azimuths}
If $W'$ is another solution, put $X=W'W^{-1}$. From $M_iW'=W'W^{-1}M_iW$ it follows that $M_iX=XM_i$. The question is which $X$ commute with all references.

Take polarisers at $0^\circ$ and $90^\circ$, with vectors $p_\pm=(1,\pm1,0,0)^T$. Applying $\Pi X=X\Pi$ to each gives $Xp_+=ap_+$ and $Xp_-=bp_-$. Since $X$ commutes with the retarder matrix $M$, it multiplies every $M^kp_+$ by $a$ and every $M^kp_-$ by $b$. Combinations of these powers isolate the components of $p_\pm$ that belong to distinct eigenvalues.

Let $e_0$ be the unit vector along $S_0$ and $\hat n$ that along the retarder axis. Then
\begin{equation}
p_\pm=e_0\pm c\,\hat n\pm(\text{part of length }|\sin2\alpha|\text{ normal to both}).
\end{equation}
If $\sin2\alpha\ne0$, $\sin2\Psi\ne0$ and $\Delta\ne0,180^\circ$, the last part generates the whole plane of $\mu_\pm$ from either polariser, so $a=b$. What remains is the plane of $e_0$ and $\hat n$. If $\cos2\Psi\neq0$, $\lambda_+$ and $\lambda_-$ differ and $M$ separates $e_0+\hat n$ from $e_0-\hat n$. If $\cos2\Psi=0$, the vectors $e_0\pm c\hat n$ span the plane provided $c\ne0$. In both cases $X=a1$, and $W$ is unique up to scale. A small departure of the polarisers from $90^\circ$ does not change this, because singular values vary continuously and the second-smallest one stays above zero.

Each condition is needed:
\begin{itemize}
\item If $\sin2\alpha=0$, all references leave $(S_0,S_1)$ and $(S_2,S_3)$ separate, and the two pairs can be scaled independently.
\item If $\Delta=0$ or $180^\circ$, or if $\sin2\Psi=0$ so that the third reference is itself a polariser, no reference couples $S_3$ to anything else, and its scale is free.
\item A pure retarder ($\cos2\Psi=0$) at $45^\circ$ leaves $S_2$ uncoupled in the same way.
\end{itemize}
For a retardance of $105^\circ$, the numerical null space has dimension 1 at $30^\circ$, 2 at $45^\circ$ and 4 at $0^\circ$. A half-wave plate at $30^\circ$ gives 2. One polariser with the pure retarder at $30^\circ$ also gives 2: the direction in the $(e_0,\hat n)$ plane orthogonal to $e_0+c\hat n$ is never reached. Weak dichroism restores dimension 1 at $45^\circ$, but the singular value that excludes the second solution tends to zero with $\cos2\Psi$, so noise is then strongly amplified.

\subsection{Wrong azimuths}
Could trial references $M_i'$ at other azimuths also give zero residual? Then a nonzero $X$ obeys $M_i'X=XM_i$. The references are normal matrices, so $M_i^T$ is a polynomial in $M_i$. The trial matrix has the same eigenvalues and obeys the same polynomial; hence $M_i'^TX=XM_i^T$, or, transposed, $X^TM_i'=M_iX^T$. Therefore
\begin{equation}
X^TX\,M_i=X^TM_i'X=M_i\,X^TX .
\end{equation}
Under the conditions above, $X^TX$ is a multiple of the identity, so $X$ is invertible. Traces of products then agree, and the trial azimuths must satisfy (\ref{quad}). With the correct sign of $\cos2\Psi$, false solutions are therefore confined to the other root or the other sign of $\alpha$.

The wrong sign of $\cos2\Psi$ exchanges $\lambda_+$ and $\lambda_-$. Splitting $p$ into eigenvectors of $M$ gives
\begin{equation}
p^TM^kp=\tfrac12(1+c)^2\lambda_+^k+\tfrac12(1-c)^2\lambda_-^k+(1-c^2)\,\mathrm{Re}\,\mu_+^k .
\end{equation}
These traces must agree for every $k$, so the exchange requires $c$ to change sign. For a retarder near $30^\circ$ from the polariser this means an angle near $+60^\circ$ or $-60^\circ$, which the rough azimuth excludes.

\subsection{What remains free}
Three choices need outside knowledge. Turning the whole frame is settled by the first polariser. The matrix $\mathrm{diag}(1,1,1,-1)$ commutes with $R(\theta)$ and reverses $\Delta$ in $M$; applied to $W$, it gives an equally good fit with $-\Delta$. For a retardance below half a wave, knowing the slow axis of the retarder decides. For a thicker plate, such as a multiple-order one, the retardance must also be known well enough to tell whether $\Delta$, reduced to the range from $-180^\circ$ to $180^\circ$, is positive or negative. A wrong choice reverses the sign of $\Delta$ of every later sample. The matrix $\mathrm{diag}(1,1,-1,-1)$ reverses all azimuths, and the known sense of rotation excludes it.

\section{Worked example: an oxide film on silicon}

The simulated polarimeter works at 633~nm. Generator and analyser each hold a polariser and a retarder turned to four azimuths. The nominal design has $132^\circ$ retardance and azimuths $\pm15.1^\circ$, $\pm51.7^\circ$. The simulated parts have retardances of $127^\circ$ and $129^\circ$, azimuth errors up to $1.2^\circ$, leaking polarisers and gain errors up to 3\%.

\subsection{Calibration}
The retarder eigenvalues are $0.910$, $0.930$ and $-0.2381\pm0.8886i$. Hence
\begin{equation}
\tau=\frac{0.910+0.930}{2}=0.920,\qquad
|\cos2\Psi|=\frac{0.020}{1.840}=0.0109,
\end{equation}
and $|\Delta|=105.0^\circ$. The better fit has negative $\cos2\Psi$, so $\Psi=45.31^\circ$: the slow axis transmits more.

The null search places the second polariser at $90.60^\circ$ and the retarder at $30.70^\circ$ from the first, and (\ref{quad}), with this negative $\cos2\Psi$, gives the same values. Its roots add up to $2\cos2\Psi/(1-g)=-0.0217/1.259=-0.017$. For the first polariser $c=\cos61.4^\circ=0.479$, so the other root is $-0.496$, or $\alpha\approx60^\circ$. Knowing the azimuth to within $10^\circ$ is enough to reject it.

The last two singular values of $H$ are $0.676$ and $5\times10^{-16}$, so one solution stands clear of the rest. The recovered $W$ agrees with the simulated one to rounding error. In a test, multiplying the three reference recordings by 1.03, 0.98 and 1.02 left $W$ unchanged to within the tolerance of the test, about $10^{-5}$.

\subsection{Measuring the film}
The analyser arm is now swung to $70^\circ$ incidence on 30~nm of oxide. The $p$ axis is carried round with the beam, so $A$ keeps its meaning. For an interface between media $j$ and $k$, continuity of the tangential fields gives
\begin{equation}
r^s_{jk}=\frac{n_j\cos\theta_j-n_k\cos\theta_k}{n_j\cos\theta_j+n_k\cos\theta_k},\qquad
r^p_{jk}=\frac{n_k\cos\theta_j-n_j\cos\theta_k}{n_k\cos\theta_j+n_j\cos\theta_k}.
\end{equation}
Let $E=\exp(4\pi i n_1d\cos\theta_1/\lambda)$ be the round-trip factor in the film. Summing the reflections, with $r_{10}=-r_{01}$ and $t_{01}t_{10}=1-r_{01}^2$,
\begin{equation}
r=r_{01}+\frac{(1-r_{01}^2)r_{12}E}{1+r_{01}r_{12}E}
=\frac{r_{01}+r_{12}E}{1+r_{01}r_{12}E}.
\end{equation}
The film acts as a dichroic retarder with $\tan\Psi\,e^{i\Delta}=r^p/r^s$.

If the first polariser stood at $\varphi$ from the plane of incidence, the measured matrix is $R(-\varphi)MR(\varphi)$. Divided by its first element, its first row is
\begin{equation}
(1,\,-\cos2\Psi\cos2\varphi,\,\cos2\Psi\sin2\varphi,\,0)
=(1,\,-0.83568,\,0.03795,\,0).
\end{equation}
For a film with $\Psi<45^\circ$ this gives $\tan2\varphi=0.0454$ and $\varphi=1.30^\circ$, the simulated offset. Also $\cos2\Psi=(0.83568^2+0.03795^2)^{1/2}=0.8365$, so $\Psi=16.61^\circ$. The film therefore supplies the plane of incidence. The first row does so poorly when $\Psi$ is near $45^\circ$, where $\cos2\Psi$ vanishes. The second and third elements of the last column, $\sin2\Psi\sin\Delta\,(\sin2\varphi,\cos2\varphi)$ after the same division, then still give $\varphi$, unless $\Delta$ is near $0$ or $180^\circ$. After turning the frame back, the lower block gives $\Delta=-115.15^\circ$; the opposite time factor would make it positive. For the thickness, $\varphi$ is taken from the average of the first row and first column, the frame is turned back, and $d$ is fitted by least squares to $-(M_{01}+M_{10})/2M_{00}$, $(M_{22}+M_{33})/2M_{00}$ and $(M_{23}-M_{32})/2M_{00}$, with indices running from 0 to 3. These equal $\cos2\Psi$, $\sin2\Psi\cos\Delta$ and $\sin2\Psi\sin\Delta$. Unless stated otherwise, all thicknesses and shifts below refer to this symmetrised fit. The fitted thickness is 30.000~nm. This number tests the calibration only weakly: the eigenvalues of $B_0^{-1}B$ already give $|\cos2\Psi|$ and $|\Delta|$, and with the signs known they give 30.000~nm without any reference. What the calibration adds is $\varphi$, the signs and the individual elements of $M$. Since $E$ returns to the same value whenever $d$ grows by $\lambda/(2n_1\cos\theta_1)=283$~nm, the thickness must be roughly known beforehand. The nominal $A$ and $W$, used on the same readings, give 31.89~nm. The nominal $W$ with $A=B_0W^{-1}$ gives 30.12~nm, so most of that error comes from ignoring the air recording.

\subsection{Noise and the choice of retarder}
Independent Gaussian noise of 0.1\% of the mean air reading was added in 100 repetitions. Noise in the calibration alone gives an rms thickness error of 0.018~nm; noise in the film recording as well raises it to 0.089~nm. With 100 repetitions these figures are uncertain by roughly 10\%. Halving the noise halves both. The calibration share comes from the air recording: noise in the three reference recordings alone gives less than $10^{-4}$~nm. Taking $\Psi$ from the first row alone and $\Delta$ from the last column of the lower block roughly doubles the total, to about 0.18~nm. Averaging film readings reduces only the film's share, because one calibration error is common to all films measured with it.

A useful figure of merit is the second-smallest singular value of the map $X\to M_iX-XM_i$, divided by the largest. The smallest is always zero, because $X=1$ commutes with everything; the second vanishes when the solution is not unique. For a pure retarder with polarisers at $0^\circ$ and $90^\circ$, a scan in steps of $2^\circ$ in retardance and $1^\circ$ in azimuth, below $45^\circ$, finds its maximum, 0.357, at $110^\circ$ retardance and $27^\circ$ azimuth. At $105^\circ$ and $30^\circ$ it is 0.318. Between the grid points the maximum rises to 0.364, near $109^\circ$ and $27.6^\circ$. This criterion concerns how well $W$ is determined, not the thickness error above, and it ignores the particular $W$ and the noise statistics.

\subsection{Errors to expect in a real instrument}
The indices, 1.46 for the oxide and $3.88+0.02i$ for silicon, are inputs chosen for the simulation; real values near 633~nm are roughly 1.5 and 3.9, with weak absorption in silicon. A thickness of 30~nm is ordinary for an oxide. The reference polarisers leak $10^{-4}$, a rough figure that good crystal polarisers improve on. Real measurements break several assumptions. Taken one at a time, they shift the fitted thickness as follows:
\begin{itemize}
\item oxide index taken 0.01 too high: $-0.31$~nm;
\item incidence angle $0.05^\circ$ larger than assumed: $+0.086$~nm;
\item detector offset of 0.1\% of the mean air reading: $+0.009$~nm;
\item bandwidth of 10~nm, with fixed film indices: $-0.003$~nm;
\item analyser slip of $0.05^\circ$ during the swing: $-0.00001$~nm.
\end{itemize}
The two largest belong to the film model and the geometry, and no polarimetric calibration removes them. The sizes depend on what is fitted. A fit to $\Delta$ alone gives $-0.37$ and $+0.22$~nm for the first two entries, and a fit to $\Psi$ alone gives $-0.22$ and $-0.10$~nm. With $\Psi$ from the first row alone and $\Delta$ from the last column of the lower block, the offset shifts the thickness by $+0.14$~nm. An interface layer between oxide and silicon is not included.

Two results are smaller than might be expected. Treating the leaking polarisers, simulated with a retardance of 0.7~rad between their axes, as ideal changes $W$ by up to $6\times10^{-4}$, relative to a first element of 1, yet moves the thickness by less than $10^{-5}$~nm. An optical rotation of $0.2^\circ$ in the retarder also moves it by less than $10^{-5}$~nm. The reason is the similarity of the first section. Since $A=B_0W^{-1}$, an error $W\to(1+\epsilon)W$ gives $M\to M+\epsilon M-M\epsilon$ to first order. The three fitted numerators have the form $\operatorname{tr}(GM)$ with $G$ commuting with $M$, and their change $\operatorname{tr}[\epsilon(MG-GM)]$ vanishes. A change of $M_{00}$ rescales the three numbers together; their squares add up to 1 for every $d$, so this moves them normal to the model curve and leaves $d$ alone to first order. Single elements of $M/M_{00}$ are not protected: they change by about $10^{-3}$ for the leak and $2\times10^{-4}$ for the rotation. With $\Psi$ from the first row alone and $\Delta$ from the last column of the lower block, the leak shifts the thickness by $-0.006$~nm.

\section*{Table of computed values}
\begin{verbatim}
wavelength 633 nm, incidence 70 deg, oxide 30 nm
indices: oxide 1.46, silicon 3.88 + 0.02i
true azimuths P1, P2, retarder: 1.3 91.9 32.0 deg
retarder: T slow 0.93, T fast 0.91, retardance 105 deg
polariser leakage Tmin/Tmax 1e-04
air recording B0 (relative intensity):
   0.16290  0.02701  0.24648  0.35693
   0.02402  0.33215  0.19734  0.24837
   0.26302  0.20879  0.34644  0.03298
   0.34063  0.25612  0.02252  0.16868
retarder eigenvalues: 0.91000+0.00000i, 0.93000+0.00000i, -0.23810-0.88860i, -0.23810+0.88860i
recovered tau 0.92000, psi 45.3114 deg, delta 105.0000 deg
azimuths from P1, null search: P2 90.60000, retarder 30.70000 deg
azimuths from P1, trace formula: P2 90.60000, retarder 30.70000 deg
singular values of H: largest 2.2172, last two 0.6756 4.8e-16
recovered W (first element 1, P1 frame):
   1.00000  0.97000  1.02000  0.99000
  -0.45927  0.56859  0.59790 -0.54971
   0.45041 -0.68148  0.70953 -0.26628
  -0.76302 -0.38656  0.41872  0.77660
largest error of W: 6.7e-16; polarisers taken as ideal: 6.3e-04
condition numbers: W 1.859, A 1.843
null-space dimension by reference set:
  30 deg: 1
  45 deg: 2
  half-wave: 2
  0 deg: 4
  one polariser: 2
  dichroic 45 deg: 1
best pure retarder: 110 deg at azimuth 27 deg, singular ratio 0.3572
singular ratio at 105 deg, azimuth 30 deg: 0.3177
film matrix in P1 frame, divided by its first element:
   1.00000 -0.83568  0.03795 -0.00000
  -0.83568  0.99746 -0.05587 -0.02250
   0.03795 -0.05587 -0.23035 -0.49543
   0.00000  0.02250  0.49543 -0.23289
film reflectance for unpolarised light 0.36476
plane of incidence from P1 -1.3000 deg
film psi 16.6117 deg, delta -115.1543 deg, thickness 30.00000 nm
thickness with nominal matrices 31.892 nm
noise 1e-03 of mean: rms thickness error 0.0175 nm (calibration), 0.0888 nm (all)
  rms retarder errors: azimuth 0.0305 deg, retardance 0.0498 deg
noise 5e-04 of mean: rms thickness error 0.0088 nm (calibration), 0.0444 nm (all)
  rms retarder errors: azimuth 0.0153 deg, retardance 0.0249 deg
thickness shifts:
  leaking polarisers taken as ideal: -0.00000 nm
  bandwidth 10 nm FWHM: -0.00289 nm
  detector offset 0.1 % of mean: +0.00904 nm
  retarder optical rotation 0.2 deg: +0.00000 nm
  analyser slip 0.05 deg: -0.00001 nm
  incidence angle error 0.05 deg: +0.08555 nm
  oxide index taken 0.01 too high: -0.30649 nm
\end{verbatim}
